# SiGe Composition and Biaxial Strain from Two Raman Lines: a numerical check

```python
# Result under test: two Raman lines w_i = w_i0 + a_i*x + b_i*eps determine
# the Ge fraction x and in-plane biaxial strain eps (tension positive) by
#   x = (b2*s1-b1*s2)/D, eps = (a1*s2-a2*s1)/D, D = a1*b2-a2*b1,
# where s_i = w_i-w_i0. With line errors sigma_i, u_i=a_i/sigma_i and
# v_i=b_i/sigma_i, the angle theta between u and v fixes the conditioning:
#   best kappa = sqrt((1+|cos theta|)/(1-|cos theta|)), and
#   kappa <= K exactly when |sin theta| >= 2K/(1+K^2).
# Frequencies, a_i, b_i and sigma_i are in cm^-1; x and eps are fractions.
import numpy as np
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(2718)
names = ["Si-Si", "Si-Ge", "Ge-Ge"]
origin = np.array([520.0, 400.0, 280.0])
response = np.array([[-70.0, -800.0], [15.0, -600.0], [15.0, -400.0]])
line_error = np.array([0.1, 0.2, 0.2])
kappa_limit = 5.0
target_x, target_strain = 0.01, 0.001


def invert_closed(matrix, shift):
    (a1, b1), (a2, b2) = matrix
    det = a1 * b2 - a2 * b1
    return np.array([(b2 * shift[0] - b1 * shift[1]) / det,
                     (a1 * shift[1] - a2 * shift[0]) / det])


def analyse(matrix, sigma):
    (a1, b1), (a2, b2) = matrix
    s1, s2 = sigma
    det = a1 * b2 - a2 * b1
    u, v = matrix[:, 0] / sigma, matrix[:, 1] / sigma
    lu, lv = np.hypot(*u), np.hypot(*v)
    cosine = u @ v / (lu * lv)
    sine = abs(det) / (s1 * s2 * lu * lv)
    return dict(
        det=det, u=u, v=v, lu=lu, lv=lv, cosine=cosine, sine=sine,
        sx=np.hypot(b2 * s1, b1 * s2) / abs(det),
        se=np.hypot(a2 * s1, a1 * s2) / abs(det),
        kappa=np.sqrt((1 + abs(cosine)) / (1 - abs(cosine))))


print("Round model calibration; a per unit x, b per unit strain")
for name, w0, (a, b), sig in zip(names, origin, response, line_error):
    print(f"{name}: w0={w0:.0f}, a={a:.0f}, b={b:.0f}, sigma={sig:.1f} cm^-1")

# Inversion of the example, checked by a general linear solver.
main_matrix = response[:2]
measured = np.array([506.8, 410.2])
shifts = measured - origin[:2]
solution = invert_closed(main_matrix, shifts)
assert np.allclose(solution, np.linalg.solve(main_matrix, shifts),
                   rtol=1e-11, atol=1e-14)
print(f"Measured Si-Si, Si-Ge: {measured[0]:.1f}, {measured[1]:.1f} cm^-1")
print(f"Shifts s1, s2: {shifts[0]:.1f}, {shifts[1]:.1f} cm^-1")
print(f"Ge fraction x = {solution[0]:.4f} (dimensionless)")
print(f"Strain eps = {solution[1]:.6f} = {100*solution[1]:.4f} %")

# Noise, known-parameter fits and best units for every mode pair.
limit_sine = 2 * kappa_limit / (1 + kappa_limit**2)
print(f"Chosen limit K={kappa_limit:.0f}: required |sin theta|={limit_sine:.4f}")
print(f"Targets: sigma_x={target_x:.3f}, sigma_eps={target_strain:.4f}")
samples = 200000
for i, j in [(0, 1), (0, 2), (1, 2)]:
    matrix, sigma = response[[i, j]], line_error[[i, j]]
    r = analyse(matrix, sigma)
    noise = rng.normal(size=(2, samples)) * sigma[:, None]
    errors = np.linalg.solve(matrix, noise)
    simulated = errors.std(axis=1)
    # Sampling error of a standard deviation is about 0.16 percent.
    assert np.allclose(simulated, [r["sx"], r["se"]], rtol=0.01)
    assert abs(np.corrcoef(errors)[0, 1] + r["cosine"]) < 0.01
    assert np.allclose([r["sx"], r["se"]],
                       [1 / (r["lu"] * r["sine"]),
                        1 / (r["lv"] * r["sine"])], rtol=1e-10)
    weighted_noise = noise / sigma[:, None]
    for column, full_error in [(r["u"], simulated[0]),
                               (r["v"], simulated[1])]:
        fit = np.linalg.lstsq(column[:, None], weighted_noise, rcond=None)[0]
        assert abs(full_error / fit.std() * r["sine"] - 1) < 0.015

    def condition_in_units(log_factor):
        return np.linalg.cond(np.column_stack(
            [r["u"], np.exp(log_factor) * r["v"]]))

    best = minimize_scalar(condition_in_units, bounds=(-12, 12),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(best.fun / r["kappa"] - 1) < 1e-6
    assert abs(best.x - np.log(r["lu"] / r["lv"])) < 1e-3
    balanced = np.column_stack([r["u"] / r["lu"], r["v"] / r["lv"]])
    angle = np.linspace(0, np.pi, 20001)
    gain = np.linalg.norm(balanced @ np.array([np.cos(angle),
                                               np.sin(angle)]), axis=0)
    assert abs(gain.max() / gain.min() / r["kappa"] - 1) < 1e-5
    need = max(1 / (target_x * r["lu"]), 1 / (target_strain * r["lv"]))
    meets = r["sx"] <= target_x and r["se"] <= target_strain
    assert meets == (r["sine"] >= need)
    print(f"Pair {names[i]} / {names[j]}: D={r['det']:.0f} cm^-2")
    print(f"  |u|={r['lu']:.2f}, |v|={r['lv']:.2f} (dimensionless)")
    print(f"  cos theta={r['cosine']:.4f}, |sin theta|={r['sine']:.4f}")
    print(f"  inflation F={1/r['sine']:.3f}, best kappa={r['kappa']:.3f}")
    print(f"  sigma_x={r['sx']:.5f}, sigma_eps={r['se']:.6f}")
    print(f"  simulated: {simulated[0]:.5f}, {simulated[1]:.6f}")
    print(f"  error correlation={-r['cosine']:.4f}")
    print(f"  sine needed for targets={need:.4f}; targets met: {bool(meets)}")
    print(f"  kappa within K: {bool(r['kappa'] <= kappa_limit)}")

# Threshold and norm identity on random calibrations, using singular values.
accepted = 0
for _ in range(2000):
    matrix = rng.normal(size=(2, 2))
    sigma = rng.uniform(0.1, 1.0, 2)
    r = analyse(matrix, sigma)
    balanced = np.column_stack([r["u"] / r["lu"], r["v"] / r["lv"]])
    singular = np.linalg.svd(balanced, compute_uv=False)
    kappa_svd = singular[0] / singular[1]
    assert (kappa_svd <= kappa_limit) == (r["sine"] >= limit_sine)
    raw = np.linalg.svd(matrix, compute_uv=False)
    ratio = raw[0] / raw[1]
    identity = np.sum(matrix**2) / abs(r["det"])
    assert abs((ratio + 1 / ratio) / identity - 1) < 1e-8
    accepted += kappa_svd <= kappa_limit
assert 0 < accepted < 2000

# Changing the strain unit changes the raw condition number, not the angle.
percent_matrix = main_matrix * np.array([1.0, 0.01])
raw_fraction = np.linalg.cond(main_matrix)
raw_percent = np.linalg.cond(percent_matrix)
assert abs(raw_fraction / raw_percent - 1) > 0.1
assert np.isclose(analyse(main_matrix, line_error[:2])["sine"],
                  analyse(percent_matrix, line_error[:2])["sine"])
print(f"Raw condition number, strain as fraction: {raw_fraction:.3f}")
print(f"Raw condition number, strain in percent: {raw_percent:.3f}")

# Proportional mode responses hide one direction in composition and strain.
proportional = np.array([main_matrix[0], 0.75 * main_matrix[0]])
hidden_x = 0.1
hidden_strain = -main_matrix[0, 0] / main_matrix[0, 1] * hidden_x
moved = solution + np.array([hidden_x, hidden_strain])
assert np.allclose(proportional @ solution, proportional @ moved, atol=1e-11)
assert np.linalg.matrix_rank(proportional) == 1
print(f"Hidden change: dx={hidden_x:.2f}, deps={hidden_strain:.5f}")

# Bias: generate lines from a different law, then invert the nominal law.
offset, strain_scale, curvature = 0.5, 1.05, -5.0


def biased_lines(point, common, scale, curve):
    x, strain = point
    first = (origin[0] + common + main_matrix[0, 0] * x
             + scale * main_matrix[0, 1] * strain)
    second = (origin[1] + common + main_matrix[1, 0] * x
              + main_matrix[1, 1] * strain + curve * x**2)
    return np.array([first, second])


cases = [
    ("common offset +0.5 cm^-1", (offset, 1.0, 0.0),
     np.array([offset, offset])),
    ("true Si-Si b larger by 5 %", (0.0, strain_scale, 0.0),
     np.array([(strain_scale - 1) * main_matrix[0, 1] * solution[1], 0.0])),
    ("Si-Ge curvature -5 x^2 cm^-1", (0.0, 1.0, curvature),
     np.array([0.0, curvature * solution[0]**2]))]
for label, settings, misfit in cases:
    lines = biased_lines(solution, *settings)
    actual = np.linalg.solve(main_matrix, lines - origin[:2]) - solution
    predicted = invert_closed(main_matrix, misfit)
    assert np.allclose(actual, predicted, rtol=1e-8, atol=1e-12)
    print(f"Bias, {label}: misfits {misfit[0]:.4f}, {misfit[1]:.4f} cm^-1")
    print(f"  dx={actual[0]:.5f}, deps={actual[1]:.6f}")

print("PASS")
```

Output:

```
Round model calibration; a per unit x, b per unit strain
Si-Si: w0=520, a=-70, b=-800, sigma=0.1 cm^-1
Si-Ge: w0=400, a=15, b=-600, sigma=0.2 cm^-1
Ge-Ge: w0=280, a=15, b=-400, sigma=0.2 cm^-1
Measured Si-Si, Si-Ge: 506.8, 410.2 cm^-1
Shifts s1, s2: -13.2, 10.2 cm^-1
Ge fraction x = 0.2978 (dimensionless)
Strain eps = -0.009556 = -0.9556 %
Chosen limit K=5: required |sin theta|=0.3846
Targets: sigma_x=0.010, sigma_eps=0.0010
Pair Si-Si / Si-Ge: D=54000 cm^-2
  |u|=704.01, |v|=8544.00 (dimensionless)
  cos theta=0.8936, |sin theta|=0.4489
  inflation F=2.228, best kappa=4.219
  sigma_x=0.00316, sigma_eps=0.000261
  simulated: 0.00316, 0.000260
  error correlation=-0.8936
  sine needed for targets=0.1420; targets met: True
  kappa within K: True
Pair Si-Si / Ge-Ge: D=40000 cm^-2
  |u|=704.01, |v|=8246.21 (dimensionless)
  cos theta=0.9388, |sin theta|=0.3445
  inflation F=2.903, best kappa=5.628
  sigma_x=0.00412, sigma_eps=0.000352
  simulated: 0.00413, 0.000353
  error correlation=-0.9388
  sine needed for targets=0.1420; targets met: True
  kappa within K: False
Pair Si-Ge / Ge-Ge: D=3000 cm^-2
  |u|=106.07, |v|=3605.55 (dimensionless)
  cos theta=-0.9806, |sin theta|=0.1961
  inflation F=5.099, best kappa=10.099
  sigma_x=0.04807, sigma_eps=0.001414
  simulated: 0.04797, 0.001412
  error correlation=0.9806
  sine needed for targets=0.9428; targets met: False
  kappa within K: False
Raw condition number, strain as fraction: 18.560
Raw condition number, strain in percent: 9.571
Hidden change: dx=0.10, deps=-0.00875
Bias, common offset +0.5 cm^-1: misfits 0.5000, 0.5000 cm^-1
  dx=0.00185, deps=-0.000787
Bias, true Si-Si b larger by 5 %: misfits 0.3822, 0.0000 cm^-1
  dx=-0.00425, deps=-0.000106
Bias, Si-Ge curvature -5 x^2 cm^-1: misfits 0.0000, -0.4434 cm^-1
  dx=-0.00657, deps=0.000575
PASS
```
